Negative high-frequency conductivity of a dc-biased miniband

Electrons in a cosine miniband that relax at a single rate 1/τ, held in a uniform dc field F, respond to a weak additional field of angular frequency ω with a conductivity whose real part is

Re σ(ω) = σ0 (1 + w² − b²) / [(1 + b² − w²)² + 4w²],  b = ω_Bτ,  w = ωτ.

Here ω_B = eFd/ħ is the Bloch frequency, d is the superlattice period and σ0 > 0 is the low-field dc conductivity. The denominator is positive, so the real part is negative if and only if

ω² < ω_B² − 1/τ².

Such frequencies exist only if ω_Bτ > 1, and the window then extends from the cutoff √(ω_B² − 1/τ²) down to ω = 0. In this window the electrons deliver power to the ac field, since the mean absorbed power per volume is ½ Re σ |F₁|² for an ac amplitude F₁. The result describes the response of a uniform state. Whether that state survives is a separate question, taken up below.

The energy along the superlattice axis is taken as

E(k) = (Δ/2)(1 − cos kd),

with Δ the miniband width. Motion across the axis adds a separate energy that does not involve k. The electrons stay in this one band and are non-degenerate, and the field and density are uniform. The axis is oriented so that the force on an electron is +eF, with e > 0. The electron's negative charge reverses both the force and the current carried by a given velocity, so the relation between current and field is the same as for a positive charge. Between collisions dk/dt = eF/ħ, and the velocity is

v(k) = (1/ħ) dE/dk = v0 sin kd,  v0 = Δd/(2ħ).

After integration over the transverse momenta, the distribution f(k,t) obeys

∂f/∂t + (eF/ħ) ∂f/∂k = −(f − f0)/τ,

where f0 is the thermal distribution at lattice temperature T, normalized to the same density as f. Both τ and f0 are taken as independent of the field.

The current requires the average S = ⟨sin kd⟩, and S is coupled to C = ⟨cos kd⟩. Multiply the kinetic equation by sin kd and integrate over one Brillouin zone. In the field term an integration by parts moves the derivative onto the sine; the boundary terms cancel because f and sin kd are periodic:

∫ sin kd (∂f/∂k) dk = −d ∫ cos kd f dk.

The field term therefore contributes −ω_B C on the left. The equilibrium average of sin kd vanishes because f0 is even in k. Multiplying by cos kd instead gives +d ∫ sin kd f dk, hence +ω_B S on the left. Thus

dS/dt = ω_B C − S/τ,
dC/dt = −ω_B S − (C − C0)/τ.

No higher average enters, so for this band the two equations are closed without approximation. The equilibrium value C0 follows from f0 ∝ exp(a cos kd) with a = Δ/(2k_BT):

C0 = I₁(a)/I₀(a),

where I₀ and I₁ are modified Bessel functions. It is positive because f0 is larger where cos kd is larger.

In the dc state the time derivatives vanish. The first equation gives S = bC, the second C = C0 − bS = C0 − b²C, and so

C_dc = C0/(1 + b²),  S_dc = C0 b/(1 + b²).

The current density is j = n e v0 S, with n the electron density. For small fields S ≈ C0 b = C0 eFdτ/ħ, which defines

σ0 = n e v0 C0 (edτ/ħ) = n e² d² Δ τ C0/(2ħ²).

The dc current follows b/(1 + b²). It rises up to b = 1 and falls beyond it.

Now add a small field Re[F₁ exp(−iωt)]. The Bloch frequency becomes ω_B + Re[δ exp(−iωt)] with δ = eF₁d/ħ, and S and C acquire amplitudes S₁ and C₁. The products ω_B C and ω_B S each give two first-order terms, one from the changed field and one from the changed average. Dropping products of two small amplitudes and multiplying by τ gives

(1 − iw) S₁ = b C₁ + δτ C_dc,
(1 − iw) C₁ = −b S₁ − δτ S_dc.

Multiply the first equation by (1 − iw) and replace (1 − iw)C₁ by means of the second:

(1 − iw)² S₁ = −b² S₁ − b δτ S_dc + (1 − iw) δτ C_dc.

Collecting S₁ and inserting the dc values, with b S_dc = b² C_dc, yields

S₁ = δτ C0 (1 − b² − iw) / {(1 + b²)[(1 − iw)² + b²]}.

The conductivity is n e v0 S₁/F₁. Since n e v0 C0 δτ/F₁ = σ0,

σ(ω) = σ0 (1 − b² − iw) / {(1 + b²)[(1 − iw)² + b²]}.

For b = 0 this reduces to σ0/(1 − iw), the Drude form, whose real part is positive at every frequency. The negative sign at finite bias needs the response of C. If C₁ were discarded, the first linear equation would give σ = σ0/[(1 + b²)(1 − iw)], again with a positive real part. A stronger field pushes more electrons around the zone, but it also lowers the average of cos kd on which that push acts.

To take the real part, write the bracket in the denominator as D = 1 + b² − w² − 2iw and multiply numerator and denominator by its conjugate D*. The real part of the new numerator is

Re[(1 − b² − iw)(1 + b² − w² + 2iw)]
= (1 − b²)(1 + b² − w²) + 2w²
= (1 − b²)(1 + b²) + w²[2 − (1 − b²)]
= (1 + b²)(1 − b² + w²).

The factor 1 + b² cancels the one left in the denominator. What remains is the formula stated at the start, with

|D|² = (1 + b² − w²)² + 4w².

This is positive: the second term vanishes only at w = 0, where the first equals (1 + b²)². The sign of Re σ is therefore that of 1 + w² − b², which proves the inequality in both directions.

The strength of the effect becomes clear in the variable u = b² − 1 − w², which is positive inside the window. Then 1 + b² − w² = u + 2 and 4w² = 4b² − 4 − 4u, so

|D|² = u² + 4u + 4 + 4b² − 4 − 4u = u² + 4b²,
Re σ = −σ0 u/(u² + 4b²).

For u > 0 the factor u/(u² + 4b²) is the reciprocal of u + 4b²/u = 4b + (u − 2b)²/u. It is largest at u = 2b, where

Re σ = −σ0/(4b),  w² = b² − 2b − 1.

This needs w² ≥ 0, that is b ≥ 1 + √2. For 1 < b < 1 + √2 the largest available value, u = b² − 1, is still below 2b, and the most negative conductivity lies at ω = 0:

Re σ(0) = −σ0 (b² − 1)/(b² + 1)².

With z = b² + 1 this is −σ0(1/z − 2/z²), whose extreme value is −σ0/8 at z = 4, or b = √3. For b ≥ 1 + √2 the magnitude σ0/(4b) is at most 0.104σ0, so σ0/8 is the largest negative conductivity at any bias and frequency in this model, for fixed σ0.

At the Bloch frequency itself u = −1, and Re σ = +σ0/(1 + 4b²). The medium absorbs there. For large b the gain maximum lies near w = b − 1, because b² − 2b − 1 = (b − 1)² − 2; it sits below the Bloch frequency by about 1/τ. In the same limit its strength σ0/(4ω_Bτ) = n e d Δ C0/(8ħF) does not contain τ, although τ still sets the offset from ω_B. At the other extreme, w much larger than b and 1, Re σ tends to σ0/w², the usual positive high-frequency absorption.

The dc curve explains the sign in another way. Let J(x) = x/(1 + x²), so that the dc current is proportional to J(b). Then

J(b + w) − J(b − w) = 2w[1 − (b² − w²)] / {[1 + (b + w)²][1 + (b − w)²]}.

The numerator follows from x(1 + y²) − y(1 + x²) = (x − y)(1 − xy) with x = b + w and y = b − w. The denominator expands to 1 + 2b² + 2w² + (b² − w²)², which is also the expansion of |D|². Hence

Re σ/σ0 = [J(b + w) − J(b − w)]/(2w).

The ac response compares the dc current at two shifted bias points, ω_B + ω and ω_B − ω. It is negative when the upper point carries less current than the lower one. The lower point may already lie on the rising side of the dc peak, and the sign changes when the two currents are equal, at (b + w)(b − w) = 1. As ω → 0 the difference divided by 2w becomes the slope of the dc curve, so negative ac conductivity at low frequency and negative dc differential conductivity are the same fact.

For a numerical case take a GaAs/AlGaAs-like superlattice with rough typical parameters: 4 nm wells, 3 nm barriers of height 0.25 eV, a mass of 0.067 electron masses throughout, τ = 0.20 ps, n = 10¹⁶ cm⁻³, a relative permittivity of 13 and T = 300 K. A plane-wave band calculation gives Δ = 57.4 meV, and the Kronig–Penney condition gives the same value. With a = 1.11, C0 = 0.484. The field at which ω_Bτ = 1 is

ħ/(edτ) = 6.58×10⁻¹⁶ eV s / (e × 7×10⁻⁷ cm × 2×10⁻¹³ s) ≈ 4.70 kV/cm.

A bias of 15 kV/cm therefore gives b = 15/4.70 = 3.19 and a Bloch frequency ω_B/2π = 2.54 THz. The cutoff is at w = √(3.19² − 1) = 3.03, or

3.03/(2π × 0.20 ps) = 2.41 THz.

With v0 = 3.05×10⁷ cm/s, the low-field conductivity is

σ0 = n e v0 C0/(4.70 kV/cm) = 5.04 S/cm.

Since b exceeds 1 + √2, the strongest negative value lies at finite frequency, w = √(3.19² − 2×3.19 − 1) = 1.67, or 1.33 THz. There Re σ = −5.04/(4×3.19) = −0.395 S/cm. The curve below this point is flat: −0.370 S/cm at dc and −0.389 S/cm at 1 THz. It is −0.295 S/cm at 2 THz, +0.121 S/cm at the Bloch frequency and +0.270 S/cm at 4 THz.

The conductivity formula was tested by integrating the kinetic equation in time on 32 values of k, with δτ = 0.001, and extracting the current component at frequency ω. For seven pairs (b, w), with b from 0.8 to 3.19 and w from 0.3 to 5.1, the complex conductivity differed from the formula by at most 2.3×10⁻⁷ σ0. The sign change found from this integration alone, at b = 3.19, was again at 2.41 THz.

For a plane wave polarized along the superlattice axis, the ac current enters the complex refractive index N as

N² = ε_r + iσ/(ωε₀).

When the second term is small, Im N ≈ Re σ/(2ωε₀√ε_r), and the power gain −2(ω/c) Im N becomes

g ≈ −Re σ/(ε₀c√ε_r) = 41.2 cm⁻¹

at 1.33 THz. The full square root gives 40.7 cm⁻¹. This is the gain of the electrons alone in a medium filled by the superlattice. Contact and lattice losses, and incomplete overlap of the wave with the superlattice, must be set against it.

The most serious restriction is the uniform state itself. Let ρ be a small, slowly varying excess charge density in the oriented convention, v_d the dc drift velocity and ε = ε₀ε_r. If the local velocity follows the local field and diffusion is neglected, the current changes by δj = v_d ρ + σ(0) δF. Charge conservation, ∂ρ/∂t + ∂δj/∂x = 0, and Poisson's equation, ε ∂δF/∂x = ρ, then give

∂ρ/∂t + v_d ∂ρ/∂x = −[σ(0)/ε] ρ.

For σ(0) < 0 the ripple grows as it drifts, at the rate |σ(0)|/ε. In the example the growth time is 3.11 ps. The delay of the electrons can be included for a uniform field fluctuation at fixed total current, for which ε dδF/dt + δj = 0. Joining this to the linearized equations for S and C gives a 3×3 stability problem whose growing solution has a time of 3.17 ps, so the delay matters little here.

The drift velocity is v0S_dc = 4.2×10⁶ cm/s, and a ripple travels 134 nm, about 19 periods, in one growth time. Across a 1 µm stack it would pass through about 7.5 growth times, a linear amplification by a factor near 1800. This is the long-wavelength estimate with the ripple moving at v_d. In the kinetic equation with spatial variation, ripples move 2 to 3% more slowly. Growth in time over the transit time then gives a factor of about 2100 for long ripples and about 1000 for a ripple of 1 µm wavelength. A ripple of that wavelength driven at a steady frequency grows in space instead, by a factor of about 4000, because its growth constant exceeds its wavenumber and diffusion then adds to the growth. The factor is thus of order 10³, its value depending on how the ripple is launched. The uniform field assumed in the gain calculation cannot be expected to persist in such a stack. Lowering the density lengthens the growth time but costs gain: to leading order both g and the growth rate are proportional to n. At 10¹⁵ cm⁻³, other parameters fixed, the growth length of long ripples is about 1.3 µm and the gain about 4 cm⁻¹. Diffusion, neglected in this estimate, slows the growth of shorter ripples and at this density stops it for wavelengths of about 1 µm and below.

The single relaxation time is the next assumption that real superlattices break. Elastic scattering that only reverses the velocity along the axis relaxes S but leaves C unchanged, so S relaxes at a rate γ_v that exceeds the rate γ_e for C. Elastic scattering into transverse motion relaxes both S and C. The dc relation becomes S_dc = ω_B C_dc/γ_v, and elimination of C₁ as before gives

S₁ = δC_dc [(γ_vγ_e − ω_B²)/γ_v − iω] / [γ_vγ_e + ω_B² − ω² − iω(γ_v + γ_e)].

After multiplication by the conjugate denominator and by γ_v, the sign of the real part is that of

(γ_vγ_e − ω_B²)(γ_vγ_e + ω_B² − ω²) + ω²γ_v(γ_v + γ_e)
= γ_v²γ_e² − ω_B⁴ + ω²(γ_v² + ω_B²).

The condition for negative conductivity is then

ω² < (ω_B⁴ − γ_v²γ_e²)/(γ_v² + ω_B²).

For γ_v = γ_e = 1/τ the right side factors to ω_B² − 1/τ². With a velocity time of 0.10 ps and an energy time of 0.20 ps, at the same bias, the cutoff moves from 2.41 to 2.11 THz, a reduction of 13%. The inequality with a single τ is thus a property of the one-time model, while a gain window bounded from above survives this extension whenever ω_B² > γ_vγ_e.

Set beside a real GaAs/AlGaAs structure, the period, barrier height and bias above are ordinary in size, and the relaxation time is a rough value that depends on interfaces, doping and temperature. A heavier barrier mass of 0.092 electron masses narrows the miniband to 39.4 meV. Within the cosine model this leaves the cutoff unchanged, because Δ does not enter it, but σ0 is proportional to ΔC0, and with C0 ≈ a/2 for small a it falls roughly as Δ², to about half. An uncertain barrier mass thus affects the strength of the gain far more than its frequency range. The relaxation time does affect the range: with 0.10 ps in place of 0.20 ps the cutoff falls to 1.98 THz, and for τ below 1/ω_B = 0.063 ps there is no gain window. The actual band shape has a second harmonic of −0.116 relative to the first, yet it shifts the cutoff by only 0.4%, to 2.40 THz. It weakens the strongest negative conductivity by 11%, which lowers the gain from 41.2 to about 37 cm⁻¹ in the small-term formula, and from 40.7 to about 36 cm⁻¹ with the full square root. Fermi statistics lower C0 by 0.4%.

The semiclassical picture needs eFd and ħ/τ to be small compared with Δ; the ratios are 0.18 and 0.06. An electron started at the zone centre and carried once around the zone, with the field switched on and off abruptly, ends outside the lowest miniband with probability 1.1×10⁻⁶ at 15 kV/cm. Nearly all of this comes from the abrupt switching; tunnelling at the zone edge is far weaker still. The contributions from switching on and switching off interfere, so the value varies strongly with the field: at 15.3 kV/cm it is 9×10⁻⁶. At 500 kV/cm the same calculation gives 0.54, and the one-band description has failed. That field is around or above the breakdown field of GaAs and serves only to show the limit of the model. The ac field must also be weak. At an amplitude of 5 kV/cm and 1.33 THz the magnitude of Re σ is 15% below its small-signal value.

Finally, the bias heats the crystal. The dc current density n e v_d is about 6.8 kA/cm², which at 15 kV/cm dissipates about 1.0×10⁸ W/cm³. With a rough heat capacity of 1.7 J/(cm³ K) the superlattice would warm by 60 K per microsecond if no heat left it. At this density, keeping the lattice near 300 K thus requires pulses well below a microsecond or efficient heat removal. Short pulses do not keep the electrons cold, however. Each electron absorbs eFv_d, about 63 meV per picosecond, which is more than twice k_BT. The longer this energy takes to reach the lattice, the hotter the electrons become. C0 then falls, and the gain is smaller than the value given here. Suppose the electrons share the energy among themselves and lose it to the lattice in 0.5 ps. An energy balance at fixed τ then gives an electron temperature near 490 K if the stored energy is taken as that of the thermal distribution, and near 430 K if it is taken as that of the field-driven one. The strongest negative conductivity is weakened by about a third or a quarter, respectively. The cutoff of the one-time model does not contain C0, so it is unchanged as long as τ is unchanged and the electron temperature does not follow the ac field. The parameters and main results of the example are collected in the numerical output that follows.

Values computed for the example and the checks

```
well, barrier, period: 4.0, 3.0, 7.0 nm
barrier height: 0.25 eV; mass: 0.067 m_e
relaxation time: 0.20 ps; temperature: 300 K
density: 1.0e+16 cm^-3; relative permittivity: 13.0
dc field: 15.0 kV/cm
miniband width: 57.40 meV (Kronig-Penney 57.40 meV)
gap to second miniband: 147.9 meV
a = width/(2kT): 1.1102; C0: 0.4841
threshold field for omega_B tau = 1: 4.702 kV/cm
omega_B tau: 3.1905
Bloch frequency omega_B/2pi: 2.5389 THz
cutoff omega tau: 3.0297; frequency: 2.4110 THz
cutoff from kinetic equation: 2.4110 THz
largest error of sigma/sigma0 against kinetic equation: 2.3e-07
v0: 3.052e+07 cm/s; dc drift velocity: 4.217e+06 cm/s
sigma0: 5.0354 S/cm
dc differential conductivity: -0.3698 S/cm
peak-gain omega tau: 1.6728; frequency: 1.3311 THz
Re sigma at peak gain: -0.3946 S/cm
Im sigma at peak gain: -0.2474 S/cm
Re sigma at 0.500 THz: -0.3752 S/cm
Re sigma at 1.000 THz: -0.3886 S/cm
Re sigma at 2.000 THz: -0.2947 S/cm
Re sigma at 2.539 THz: +0.1207 S/cm
Re sigma at 4.000 THz: +0.2705 S/cm
power gain at peak: 40.70 cm^-1 (weak limit 41.23 cm^-1)
Sizes of neglected effects:
eFd/width: 0.183; hbar/(tau width): 0.057
second/first band harmonic: -0.1156
cutoff with full band shape: 2.4009 THz
width with barrier mass 0.092 m_e: 39.43 meV
velocity, energy times: 0.10, 0.20 ps
cutoff with these two times: 2.1092 THz
relative change of C0 by Fermi statistics: -3.70e-03
population outside miniband after one Bloch cycle: 1.1e-06
same at 500 kV/cm: 0.54
ac amplitude for saturation: 5.0 kV/cm
Re sigma at that amplitude / small-signal value: 0.847
heat capacity: 1.7 J/(cm^3 K)
lattice heating without cooling: 59.6 K/us
domain growth time: 3.17 ps
domain growth time, eps/|sigma(0)|: 3.11 ps
drift length in one growth time: 134 nm
```
